# Why symmetrized k·p ordering creates spurious interface states in GaAs/InAs

**Question.** The valence-band k·p Hamiltonian contains a term \(N k_xk_y\). In a heterostructure \(N\) depends on position, and the symmetrized choice \(\tfrac12(k_xNk_y+k_yNk_x)\) is Hermitian and has the correct bulk bands. Why can it nevertheless produce states in the gap at a GaAs/InAs interface, when Burt-Foreman ordering does not? Is the difference one of ellipticity?

**Answer.**

**Where the order comes from**

Take the three valence functions \(X,Y,Z\) (symmetry \(\Gamma_{15}\)), without spin, and the same zone-centre functions in both materials. In atomic units, with \(k_\alpha=-i\partial_\alpha\) and energies measured from the valence edge, the valence envelopes \(\psi_j\) couple to remote envelopes \(\chi_r\):

\[
E\psi_i=\tfrac12k^2\psi_i+\sum_{r\alpha}p^\alpha_{ir}k_\alpha\chi_r,\qquad
E\chi_r=E_r(\mathbf r)\chi_r+\sum_{j\beta}p^\beta_{rj}k_\beta\psi_j .
\]

The kinetic energy of the remote states is neglected, which is the leading order in \(k\). Solving the second equation for \(\chi_r\), inserting it in the first, and setting \(E\approx0\) in the large denominator gives

\[
H_{ij}=\tfrac12\sum_{\alpha\beta}k_\alpha Q_{i\alpha,j\beta}(\mathbf r)k_\beta,\qquad
Q_{i\alpha,j\beta}=\delta_{ij}\delta_{\alpha\beta}-2\sum_r\frac{p^\alpha_{ir}p^\beta_{rj}}{E_r(\mathbf r)} .
\]

The position-dependent denominator stands between the two momenta, so the order is fixed by the derivation.

The states \(p_\beta|j\rangle\) form a \(3\times3\) tensor, which splits into its trace (\(\Gamma_1\)), the traceless diagonal part (\(\Gamma_{12}\)), the symmetric off-diagonal part (\(\Gamma_{15}\)) and the antisymmetric part (\(\Gamma_{25}\)). Each symmetry occurs once, so \(Q=1+\sum_\Gamma w_\Gamma P_\Gamma\), with projectors \(P_\Gamma\) and one weight for each symmetry of the intermediate state.

Among the components \(Xx,Yy,Zz\), all elements of \(P_1\) are \(1/3\), and \(P_{12}=1-P_1\). In the pair \(Xy,Yx\), the projectors \(P_{15}\) and \(P_{25}\) have diagonal elements \(1/2\) and off-diagonal elements \(+1/2\) and \(-1/2\). Therefore

\[
L=1+\frac{w_1+2w_{12}}3,\quad M=1+\frac{w_{15}+w_{25}}2,\quad
N_+=\frac{w_1-w_{12}}3,\quad N_-=\frac{w_{15}-w_{25}}2,
\]

\[
H_{XY}=\tfrac12(k_xN_+k_y+k_yN_-k_x),\qquad N_++N_-=N .
\]

The two halves of \(N\) come from different intermediate states, and nothing makes them equal.

Bulk bands give three numbers,
\[
L=-(\gamma_1+4\gamma_2),\qquad M=-(\gamma_1-2\gamma_2),\qquad N=-6\gamma_3,
\]
but there are four weights. The missing condition is \(w_{25}=0\): atomic-like functions of this symmetry begin at angular momentum 3, and their contribution is neglected. Then \(N_-=M-1\) and \(N_+=N-M+1\). This is the Burt-Foreman form used here.

**What ellipticity says**

I use rough two-figure inputs \((\gamma_1,\gamma_2,\gamma_3)=(7.0,2.1,2.9)\) for GaAs and \((20,8.5,9.2)\) for InAs. They give \((L,M,N)=(-15.4,-2.8,-17.4)\) and \((-54.0,-3.0,-55.2)\).

In a uniform material \(k_x\) and \(k_y\) commute, so the bands depend on the sum \(N\) and not on how it is split. Ellipticity, in the strong sense appropriate to a valence-band operator, requires all eigenvalues of \(H(\mathbf k)\) to be negative for every real \(\mathbf k\neq0\). Along [110] the critical one is \(\tfrac12k^2(L+M-N)/2\). The last factor is \(-0.4\) for GaAs and \(-0.9\) for InAs, and a numerical scan over directions finds no higher value. Both orderings are therefore elliptic in both bulk materials.

A stronger requirement is that the \(9\times9\) matrix \(Q\) be negative definite. Its eigenvalues, with multiplicities 1, 2, 3, 3, are

\[
L+2N_+,\quad L-N_+,\quad M+N_-,\quad M-N_- .
\]

The last belongs to \(\Gamma_{25}\). In Burt-Foreman form it is \(+1\), the bare free-electron term. In symmetrized form it is \(M-N/2\), or \(+5.9\) for GaAs and \(+24.6\) for InAs. Symmetrizing thus invents a large positive \(\Gamma_{25}\) weight. Neither form passes this test as it stands.

The test, however, is not unique. For a constant \(c\), replacing \(N_+\to N_++c\) and \(N_-\to N_--c\) adds \(\tfrac12c(k_xk_y-k_yk_x)=0\). The four eigenvalues change by \(2c,-c,-c,c\), and all are negative if

\[
\max(L-N_+,\,M+N_-)<c<\min\!\left(N_--M,\,-\tfrac12(L+2N_+)\right).
\]

The operator is unchanged only if \(c\) is the same throughout the structure. The allowed intervals are:

| | GaAs | InAs |
|---|---|---|
| Burt-Foreman | \(-1.8<c<-1.0\) | \(-2.8<c<-1.0\) |
| symmetrized | \(-6.7<c<-5.9\) | \(-26.4<c<-24.6\) |

In Burt-Foreman form \(c=-1.4\) serves both materials. Writing \(\xi_{j\beta}=k_\beta\psi_j\), one then has \(\langle H\rangle=\tfrac12\int\xi^\dagger Q\xi\,d^3r<0\) for interfaces of any shape, so the kinetic operator cannot lift a state above the highest band edge. The symmetrized intervals do not overlap, and this proof fails. That alone does not prove that a spurious state exists; for that, the interface must be solved.

**The term added at the interface**

Let \(d=N/2-N_+^{\rm BF}\). Symmetrizing adds \(d\) to \(N_+\) and subtracts it from \(N_-\). For an interface normal to \(x\), \(k_y=k>0\) is a number and \(k_xd=d\,k_x-id'\), so

\[
\delta H_{XY}=\tfrac12(k_xd\,k_y-k_yd\,k_x)=-\tfrac i2d'(x)k .
\]

With the conjugate element, \(\delta H=\tfrac12k\,\Delta d\,\delta(x)\sigma_y\). Here \(d=-8.7+13.6=4.9\) in GaAs and \(-27.6+51.2=23.6\) in InAs, so \(\Delta d=18.7\). One combination of \(X\) and \(Y\) is pushed upward, which for valence states is an attraction.

A state localized within \(1/k\) gains an energy of order \(k\,\Delta d\times k\), and its kinetic cost is also of order \(k^2\). With no band offset and no spin-orbit coupling there is no other energy scale, so whether it binds is decided by pure numbers, the same at every \(k\).

**The binding condition**

Put GaAs (1) at \(x<0\) and InAs (2) at \(x>0\), with \(k_z=0\), so that \(Z\) decouples, and no band offset. Seek \(E=\tfrac12\lambda k^2\) with \(\lambda\ge0\). Define \(A=-L\), \(B=-M\), \(C=-N\), \(T=\mathrm{diag}(A,B)\), \(S=\mathrm{diag}(B,A)\), and measure \(x\) in units of \(1/k\). The equation \((-2H+\lambda k^2)\psi=0\) becomes

\[
-T\psi''-iC\sigma_x\psi'+(S+\lambda)\psi=0 .
\]

For \(x>0\) set \(\psi=e^{-Kx}\psi_0\), which gives \(TK^2=iC\sigma_xK+S+\lambda\). The eigenvalues \(\kappa\) of \(K\) satisfy

\[
AB\kappa^4-[A(A+\lambda)+B(B+\lambda)-C^2]\kappa^2+(A+\lambda)(B+\lambda)=0 .
\]

Above the bulk bands two roots have positive real part. Their product \(p\) and sum \(s\) follow from the coefficients:

\[
p=\sqrt{\frac{(A+\lambda)(B+\lambda)}{AB}},\qquad
s^2=2p+\frac{A(A+\lambda)+B(B+\lambda)-C^2}{AB}.
\]

A \(2\times2\) matrix obeys \(K^2=sK-p\). Substitution yields

\[
K=(sT-iC\sigma_x)^{-1}(S+\lambda+pT).
\]

The quantity on which the outer \(k_x\) acts must be continuous, since otherwise a delta function would remain. It is

\[
F=Tk_x\psi-\begin{pmatrix}0&N_+\\N_-&0\end{pmatrix}\psi .
\]

On the right \(k_x\psi=iK\psi\), so \(-iF=R\psi_0\) with

\[
R=TK+i\begin{pmatrix}0&N_+\\N_-&0\end{pmatrix}.
\]

On the left the decay is reversed, \(K\) becomes \(K^*\), and \(-iF=-R^*\psi_0\). Matching gives \((R_2+R_1^*)\psi_0=0\).

At \(\lambda=0\), \(p=1\), \(S+T=A+B\) and \(s^2AB+C^2=(A+B)^2\). The last expression is the determinant of \(sT-iC\sigma_x\), so

\[
K=\frac1{A+B}\begin{pmatrix}sB&iC\\iC&sA\end{pmatrix},\qquad
R=\begin{pmatrix}z&ig\\-ig&z\end{pmatrix},
\]

\[
z=\sqrt{AB(1-\nu^2)},\qquad g=A\nu+N_+,\qquad \nu=\frac C{A+B}.
\]

The lower element follows from \(B\nu+N_-=C-A\nu+N_-=-g\). The summed matrix has eigenvalues \(z_1+z_2\pm|g_2-g_1|\).

Its expectation value is the minimum of the form \(\langle-2H+\lambda k^2\rangle\) at fixed \(\psi_0\). It therefore rises with \(\lambda\), and at large \(\lambda\) it is positive. An eigenvalue passes through zero at some \(\lambda>0\) if and only if it starts negative:

\[
|g_2-g_1|>z_1+z_2 .
\]

For Burt-Foreman ordering \(N_+=-C+B+1\) and \(C=(A+B)\nu\), so \(g=1+B(1-\nu)\). The free-electron 1 cancels in the difference. If \(A\ge B\) and \(0\le\nu<1\), then \(z\ge B(1-\nu)\), because \(1+\nu\ge1-\nu\). Hence \(|g_2-g_1|<z_1+z_2\), and no such branch exists.

**The numbers**

For GaAs \(\nu=17.4/18.2=0.956\) and \(AB=43.1\), so \(z_1=1.93\). For InAs \(\nu=55.2/57.0=0.968\) and \(AB=162\), so \(z_2=3.17\). The threshold is \(z_1+z_2=5.10\).

- Burt-Foreman: \(g_1=1.12\), \(g_2=1.09\), difference 0.03 in magnitude. There is no branch.
- Symmetrized: \(g_1=6.02\), \(g_2=24.69\), difference 18.67. There is a branch.

If only a fraction \(\eta\) of \(d\) is added to the Burt-Foreman form, the difference is \(-0.03+18.70\,\eta\). It reaches 5.10 at \(\eta=0.27\), so about a quarter of the way to symmetrization suffices. The conclusion also survives the roughness of the inputs. With each \(\gamma\) moved to either end of its rounding interval (\(\pm0.05\), but \(\pm0.5\) for \(\gamma_1\) of InAs), the ratio \(|g_2-g_1|/(z_1+z_2)\) at these corners stays above 2.6 for the symmetrized form and below 0.05 for Burt-Foreman.

Solving \(\det(R_2+R_1^*)=0\) numerically for the symmetrized form gives \(\lambda=9.48\). Since \(\hbar^2/2m_0=3.81\) eV Å\(^2\), at \(k=0.10\) Å\(^{-1}\)

\[
E=9.48\times3.81\times0.10^2=0.36\ \text{eV}
\]

above the valence edge. At this \(\lambda\) the two decaying roots \(\kappa\) in each material form a complex-conjugate pair, so the envelope oscillates as it decays, with a single decay length \(2/(sk)\): 7.1 Å in GaAs and 7.6 Å in InAs. These lengths shrink as \(1/k\). The energy grows as \(k^2\) without limit, so a larger in-plane cutoff places states still higher.

As a second case, take a 60 Å layer with the InAs parameters between GaAs-parameter barriers, with its valence edge raised by a chosen 0.20 eV. Again \(k_z=0\), so the \(Z\) states decouple; they do not depend on the ordering and are left out. Linear finite elements of 0.5 Å in a 300 Å box give the highest energy of the coupled \(X,Y\) states, measured from the barrier edge:

| \(k\) (Å\(^{-1}\)) | Burt-Foreman (eV) | symmetrized (eV) |
|---|---|---|
| 0.00 | 0.180 | 0.180 |
| 0.03 | 0.157 | 0.202 |
| 0.06 | 0.158 | 0.277 |
| 0.10 | 0.115 | 0.499 |

The mesh error is largest in the last symmetrized entry, about 1 meV. The orderings agree at \(k=0\), where \(\delta H\) vanishes. The Burt-Foreman energy is not monotonic, but it stays below the 0.20 eV edge, as the definite form requires. The symmetrized energy has left the well's energy range by \(k=0.03\) Å\(^{-1}\). At 0.10 Å\(^{-1}\) it lies between the single-interface value 0.36 eV and that value plus the full step, 0.56 eV.

**Where the argument stops**

Spin-orbit coupling and band offsets are bounded terms. They shift the branch but cannot cancel a growth proportional to \(k^2\). In the range quoted here the shift is not small: with spin-orbit splittings of 0.34 eV (GaAs) and 0.39 eV (InAs) the single-interface energy at \(k=0.10\) Å\(^{-1}\) falls from 0.36 to 0.28 eV. Strain, which a real GaAs/InAs interface has, and interface-specific couplings are left out, so the energies describe this model and not a measured well. The step \(E\approx0\) in the denominator also fails at these energies: the InAs gap is only about 0.42 eV, and the conduction state supplies nearly all of its \(w_1\). That state also supplies most of \(\Delta d\). Its share of \(N_+\) is \(-E_p/E_g\), and if this share keeps its derived order while only the rest of \(N\) is symmetrized, \(d\) becomes \(d-E_p/2E_g\). With \(E_p=21.5\) eV, \(E_g=0.417\) eV for InAs and \(E_p=22.7\) to \(28.8\) eV, \(E_g=1.519\) eV for GaAs, \(\Delta d\) falls to between 0.4 and 2.4, below the threshold 5.10. The branch found here thus belongs to the symmetrized valence-only operator.

If \(w_{25}\) is not negligible, then at fixed \(\gamma\)'s \(N_-=M-1-w_{25}\) and \(N_+=N-M+1+w_{25}\), and the whole Burt-Foreman interval shifts by \(-w_{25}\); its upper end becomes \(-(1+w_{25})\). A value common to both materials leaves the overlap unchanged, but a value that differs between them moves the intervals against each other, and the overlap must then be examined again. In an eight-band model the conduction state is removed from the remote set. This makes \(w_1\) less negative and can turn \(L+2N_+=1+w_1\) positive. With the other weights unchanged, the constant shift still absorbs a small positive value: a common \(c\) exists as long as \(-\tfrac12(1+w_1)\) stays above \(-1.8\) in both materials, that is, \(1+w_1<3.6\). Beyond that the proof of definiteness fails even with the correct ordering. Removing the conduction state adds \(3E_p/E_g\) to \(w_1\); for GaAs, \(E_p=22.7\), 25.7 and 28.8 eV give \(1+w_1=2.2\), 8.2 and 14.3, so commonly used Kane energies can exceed this bound.

Numbers in the example were calculated in double precision.
